# Running Coupling and Vacuum-Polarization Logarithms in Muonic Hydrogen and Neon: a program that tests the result

```python
"""
Result under test: for electron mass m much smaller than the atomic momentum
kappa = Z alpha m_r, and alpha_* still small, a running coupling resums the
leading electron-loop polarization logarithms in the 1s energy of a muonic
atom, a^n ln^n(kappa/m), and gives every logarithm through order a^2:
    E = -m_r Z^2 alpha_*^2 / 2,   alpha_* = alpha_eff(Q*),
    Q* = 2 Z alpha_* m_r / e      (e = 2.718...),
    alpha_eff(Q) = alpha / (1 - a P1(Q) - a^2 P2(Q)),   a = alpha/pi.
P1, P2: one-loop and irreducible two-loop polarization functions.
Energy series: E/E0 = 1 + a e1 + a^2 e2 + ...; E0 is the Coulomb energy.
k = Q/m, mu = m/kappa. Radial work uses units kappa = m_r = 1.
Point nucleus, nonrelativistic muon, polarization linear in nuclear field.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spence, zeta

# ---------- spectral variable theta: sqrt(s) = 2 m cosh(theta) ----------
edges = np.r_[0, 0.01, 0.05, 0.2, 0.5, np.arange(1, 46)]
gx, gw = np.polynomial.legendre.leggauss(16)
half = np.diff(edges) / 2
theta = ((edges[:-1] + half)[:, None] + half[:, None] * gx).ravel()
weight = (half[:, None] * gw).ravel()
ch = np.cosh(theta)
v = np.tanh(theta)                      # velocity of the virtual pair
rho1 = v**2 * (3 - v**2) / 3

# two-loop density: first radiative correction to pair production
p = np.exp(-2 * theta)
A = ((1 + v**2) * (4 * spence(1 - p) + 2 * spence(1 + p)
                  - 6 * theta * np.log1p(p) - 4 * theta * np.log(v))
     - 6 * v * (theta + np.log1p(p)) - 4 * v * np.log(v))
pair = 1.5 * ((1 - v**2 / 3) * A
              + (33 + 22 * v**2 - 7 * v**4) / 24 * 2 * theta
              + 5 * v / 4 - 3 * v**3 / 4)
rho2 = 2 * v * pair / 3


def polarization(rho, k):
    k2 = np.asarray(k, float)[..., None]**2
    return (k2 / (k2 + 4 * ch**2)) @ (rho * weight)


def P1(k):
    return polarization(rho1, k)


def P2(k):
    return polarization(rho2, k)


def P1_log(k):
    return (2 * np.log(k) - 5 / 3) / 3


def P2_log(k):
    return np.log(k) / 2 + zeta(3) - 5 / 24


# one loop: spectral form against the Feynman-parameter definition
for k in (0.5, 3.0, 40.0):
    direct = quad(lambda x: 2 * x * (1 - x)
                  * np.log(1 + x * (1 - x) * k * k), 0, 1)[0]
    assert abs(P1(k) - direct) < 1e-8
assert abs(P1(1e4) - P1_log(1e4)) < 1e-6
# two loops: single logarithm, constant, low-momentum slope, no log squared
assert abs(P2(1e4) - P2_log(1e4)) < 1e-5
assert abs(np.sum(rho2 * weight / (4 * ch**2)) - 41 / 162) < 1e-5
assert abs(P2(1e6) - 2 * P2(1e5) + P2(1e4)) < 1e-5

# ---------- leading logarithms from the flow equation ----------
c, b1, b2, b3, al, start = sp.symbols('c b1 b2 b3 al start')
beta = b1 * c**2 + b2 * c**3 + b3 * c**4
flow, inverse_flow = c, 1 / c
for n in range(1, 6):
    flow = sp.expand(beta * sp.diff(flow, c))
    inverse_flow = sp.expand(beta * sp.diff(inverse_flow, c))
    series = sp.Poly(sp.expand(flow.subs(c, al + start * al**2)), al)
    lowest = min(m[0] for m in series.monoms())
    assert lowest == n + 1
    lead = series.coeff_monomial(al**(n + 1)) / sp.factorial(n)
    assert sp.simplify(lead - b1**n) == 0
    if n > 1:   # L^n in 1/alpha_eff first appears with alpha^n
        powers = sp.Poly(inverse_flow, c).monoms()
        assert min(m[0] for m in powers) == n

# ---------- weight of exchanged momentum q in the 1s Coulomb potential energy,
# y = q/(2 kappa) ----------
# the lower end lies where even the squared-log tail is far below 1e-10
dx = 0.05
x = np.arange(-40, 15, dx)
y = np.exp(x)
prob = 4 / np.pi * y / (1 + y**2)**2 * dx
mean_log = np.sum(prob * x)
var_log = np.sum(prob * x**2) - mean_log**2
assert abs(np.sum(prob) - 1) < 1e-10
assert abs(mean_log + 1) < 1e-10
assert abs(var_log - (np.pi**2 / 4 - 1)) < 1e-10
for s in (0.3, -0.4):
    assert abs(np.sum(prob * y**s)
               - (1 - s) / np.cos(np.pi * s / 2)) < 1e-7

# low-momentum origin of the correction linear in m/kappa
low_region = np.sum((P1(y) - P1_log(y)) * y) * dx
assert abs(low_region - np.pi**2 / 4) < 1e-4

# ---------- radial perturbation theory for the nodeless 1s state ----------
lr = np.linspace(-14, 3.6, 6001)
h = lr[1] - lr[0]
r = np.exp(lr)
density = 4 * r**2 * np.exp(-2 * r)


def integrate_log_grid(f):
    return h * (np.sum(f) - (f[0] + f[-1]) / 2)


def cumulative(f):
    return np.r_[0, np.cumsum((f[1:] + f[:-1]) / 2) * h]


def second_order(U):
    """Second-order energy over E0 for the perturbation -U(r)/r."""
    W = -U / r
    mean = integrate_log_grid(W * density * r)
    f = (W - mean) * density * r
    left = cumulative(f)
    right = cumulative(f[::-1])[::-1]
    I = np.where(r < 1.5, left, -right)
    return 4 * integrate_log_grid(I**2 / density * r)


def uehling(mu):
    return np.exp(-2 * mu * r[:, None] * ch) @ (rho1 * weight)


# scaling the Coulomb strength by (1+z) gives (1+z)^2, hence coefficient 1
assert abs(second_order(np.ones_like(r)) - 1) < 1e-4


def e1_exact(mu):
    return 2 * np.sum(rho1 * weight / (1 + mu * ch)**2)


def e2_momentum(mu):
    k = 2 * y / mu
    return 2 * np.sum(prob * P1(k)**2), 2 * np.sum(prob * P2(k))


for mu in (0.74, 0.07):
    radial = 2 * integrate_log_grid(uehling(mu) / r * density * r)
    momentum = 2 * np.sum(prob * P1(2 * y / mu))
    assert abs(radial - e1_exact(mu)) < 1e-5
    assert abs(momentum - e1_exact(mu)) < 1e-7

mu = 1e-3
slope = (e1_exact(mu) - 2 * P1_log(2 / np.e / mu)) / mu
assert abs(slope - np.pi) < 0.01        # next term is of order mu

# constant left over after the terms in P1_log and P2_log are removed
residual = 2 / 3 * (1 - np.log(2 * r) - np.euler_gamma)
c2 = 8 / 9 * (np.pi**2 / 4 - 1) + second_order(residual)


def e2_log(k0):
    q = P1_log(k0)
    return 3 * q**2 + 4 * q / 3 + 2 * P2_log(k0) + c2


for mu in (1e-5, 1e-6):
    full = sum(e2_momentum(mu)) + second_order(uehling(mu))
    assert abs(full - e2_log(2 / np.e / mu)) < 5e-3


def running_shift(a, k0, f1, f2):
    """(alpha_*/alpha)^2 - 1 with the self-consistent scale."""
    s = 1.0
    for _ in range(60):
        s = 1 / (1 - a * f1(k0 * s) - a * a * f2(k0 * s))
    return s * s - 1


# the self-consistent formula reproduces every logarithm at second order
k0, step = 1e4, 1e-4
curve = (running_shift(step, k0, P1_log, P2_log)
         + running_shift(-step, k0, P1_log, P2_log)) / (2 * step**2)
assert abs(curve - (e2_log(k0) - c2)) < 0.01

# ---------- where the logarithmic picture becomes good ----------


def log_error(ratio):
    return 1 - 2 * P1_log(2 * ratio / np.e) / e1_exact(1 / ratio)


def chain_minus_irreducible(ratio):
    chain, irreducible = e2_momentum(1 / ratio)
    return chain - irreducible


ratio10 = brentq(lambda t: log_error(t) - 0.10, 4, 1000)
ratio1 = brentq(lambda t: log_error(t) - 0.01, 4, 10000)
ratio_zero = brentq(lambda t: P1_log(2 * t / np.e), 1, 10)
ratio_chain = brentq(chain_minus_irreducible, 2, 1000)

# ---------- muonic hydrogen and muonic neon ----------
pc = const.physical_constants
me = pc['electron mass energy equivalent in MeV'][0]
mmu = pc['muon mass energy equivalent in MeV'][0]
mp = pc['proton mass energy equivalent in MeV'][0]
unit = pc['atomic mass constant energy equivalent in MeV'][0]
alpha = const.fine_structure
a = alpha / np.pi
hbarc = const.hbar * const.c / const.e * 1e9      # MeV fm


def show(label, value, unit_name='(pure number)', digits=5):
    print(f'{label}: {value:.{digits}g} {unit_name}')


show('1/alpha', 1 / alpha, digits=8)
show('a = alpha/pi', a)
show('electron mass', me, 'MeV', 6)
show('muon mass', mmu, 'MeV', 7)
show('variance of ln q in 1s', var_log)
show('constant c2', c2)
show('kappa/m where one-loop log form vanishes', ratio_zero, digits=4)
show('kappa/m for 10% one-loop log accuracy', ratio10, digits=4)
show('kappa/m for 1% one-loop log accuracy', ratio1, digits=4)
show('kappa/m where chain = irreducible part', ratio_chain, digits=4)

stored = {}
for name, Z, M in (('H', 1, mp), ('Ne', 10, 20 * unit)):
    mr = mmu * M / (mmu + M)
    kappa = Z * alpha * mr
    mu = me / kappa
    k0 = 2 / np.e / mu
    E0 = mr * (Z * alpha)**2 / 2 * 1e6            # binding energy, eV
    below = quad(lambda t: 4 / np.pi / (1 + t * t)**2, 0, mu / 2)[0]
    e1 = e1_exact(mu)
    chain, irr = e2_momentum(mu)
    iterated = second_order(uehling(mu))
    e2 = chain + irr + iterated
    L = 2 * np.log(1 / mu)
    run_log = running_shift(a, k0, P1_log, P2_log)
    run_mass = running_shift(a, k0, P1, P2)
    beyond = run_log - 2 * a * P1_log(k0) - a * a * (e2_log(k0) - c2)
    stored[name] = (e1, 2 * P1_log(k0), chain, irr, kappa, E0)
    print(f'--- muonic {name}, Z = {Z}, 1s; shifts are added binding')
    show('reduced mass', mr, 'MeV', 6)
    show('kappa', kappa, 'MeV')
    show('kappa/m', 1 / mu)
    show('(2 kappa/e)/m', k0)
    show('share of exchanged momentum below m', below, digits=4)
    show('Coulomb binding', E0, 'eV', 7)
    show('e1 full mass', e1)
    show('e1 log form with constant', 2 * P1_log(k0))
    show('e1 bare log, scale kappa', 2 * L / 3)
    show('e1 bare log, scale 2 kappa', 4 / 3 * np.log(2 / mu))
    show('e2 reducible chain', chain)
    show('e2 iterated potential', iterated)
    show('e2 irreducible two-loop', irr)
    show('e2 total full mass', e2)
    show('e2 log form with c2', e2_log(k0))
    show('e2 bare double log, scale kappa', L**2 / 3)
    show('one-loop shift full mass', a * e1 * E0, 'eV')
    show('order a^2 shift full mass', a * a * e2 * E0, 'eV')
    show('running shift, log alpha_eff', run_log * E0, 'eV')
    show('running shift, full-mass alpha_eff', run_mass * E0, 'eV')
    show('running log shift beyond a^2', beyond * E0, 'eV', 3)

# size of one omitted effect in neon: uniform sphere, rough rms 3 fm
rms = 3.0
kappa, E0 = stored['Ne'][4:]
X = kappa * rms * np.sqrt(5 / 3) / hbarc
size = quad(lambda t: 4 * t * t * np.exp(-2 * t)
            * (1 / t - (3 - (t / X)**2) / (2 * X)), 0, X)[0] * 2
show('Ne omitted size shift (lost binding)', size * E0, 'eV', 2)

# verdicts the comparison rests on
assert stored['H'][0] > 0 > stored['H'][1]
assert abs(stored['Ne'][1] / stored['Ne'][0] - 1) < 0.15
assert stored['Ne'][3] > stored['Ne'][2]
print('PASS')
```

It prints:

```
1/alpha: 137.036 (pure number)
a = alpha/pi: 0.0023228 (pure number)
electron mass: 0.510999 MeV
muon mass: 105.6584 MeV
variance of ln q in 1s: 1.4674 (pure number)
constant c2: 1.7996 (pure number)
kappa/m where one-loop log form vanishes: 3.127 (pure number)
kappa/m for 10% one-loop log accuracy: 13.54 (pure number)
kappa/m for 1% one-loop log accuracy: 73.07 (pure number)
kappa/m where chain = irreducible part: 20.99 (pure number)
--- muonic H, Z = 1, 1s; shifts are added binding
reduced mass: 94.9645 MeV
kappa: 0.69299 MeV
kappa/m: 1.3561 (pure number)
(2 kappa/e)/m: 0.9978 (pure number)
share of exchanged momentum below m: 0.4315 (pure number)
Coulomb binding: 2528.493 eV
e1 full mass: 0.3233 (pure number)
e1 log form with constant: -1.1141 (pure number)
e1 bare log, scale kappa: 0.4062 (pure number)
e1 bare log, scale 2 kappa: 1.3304 (pure number)
e2 reducible chain: 0.13791 (pure number)
e2 iterated potential: 0.14911 (pure number)
e2 irreducible two-loop: 0.92465 (pure number)
e2 total full mass: 1.2117 (pure number)
e2 log form with c2: 3.973 (pure number)
e2 bare double log, scale kappa: 0.12375 (pure number)
one-loop shift full mass: 1.8988 eV
order a^2 shift full mass: 0.01653 eV
running shift, log alpha_eff: -6.5135 eV
running shift, full-mass alpha_eff: 0.71325 eV
running log shift beyond a^2: -7.23e-05 eV
--- muonic Ne, Z = 10, 1s; shifts are added binding
reduced mass: 105.063 MeV
kappa: 7.6668 MeV
kappa/m: 15.004 (pure number)
(2 kappa/e)/m: 11.039 (pure number)
share of exchanged momentum below m: 0.0424 (pure number)
Coulomb binding: 279736.1 eV
e1 full mass: 2.2879 (pure number)
e1 log form with constant: 2.0908 (pure number)
e1 bare log, scale kappa: 3.611 (pure number)
e1 bare log, scale 2 kappa: 4.5352 (pure number)
e2 reducible chain: 3.3753 (pure number)
e2 iterated potential: 3.0002 (pure number)
e2 irreducible two-loop: 4.0282 (pure number)
e2 total full mass: 10.404 (pure number)
e2 log form with c2: 10.861 (pure number)
e2 bare double log, scale kappa: 9.7797 (pure number)
one-loop shift full mass: 1486.6 eV
order a^2 shift full mass: 15.702 eV
running shift, log alpha_eff: 1372.3 eV
running shift, full-mass alpha_eff: 1392.5 eV
running log shift beyond a^2: 0.1 eV
Ne omitted size shift (lost binding): 4.5e+03 eV
PASS
```
